# Why semilocal frontier levels of fluorine lie near -(I + A)/2: test program

```python
# Result under test: for a functional whose potential is continuous in the
# electron number N, the frontier eigenvalue eps of an atom whose partly filled
# spin subshell is both emptied and filled obeys
#     eps(Z) = -(I + A)/2 - (odd derivatives of E(N), leading term E'''/6),
# with I = E(Z-1) - E(Z) and A = E(Z) - E(Z+1).
# Fluorine: 2p up is full, 2p down holds N - 7 electrons, spherical density.
# Nitrogen is the counterexample: electrons leave 2p up but enter 2p down.
# Printed energies are in eV; PySCF itself works in hartree.
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from pyscf import gto, scf, dft, cc, lib

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]
N_S, N_P, RATIO = 15, 9, 2.4
S_MIN, P_MIN = 0.10, 0.08
BASIS = ([[0, [S_MIN * RATIO**k, 1.0]] for k in range(N_S)]
         + [[1, [P_MIN * RATIO**k, 1.0]] for k in range(N_P)])


def lowest_shells(coeff):
    """Indices of the two lowest s and three lowest p orbitals."""
    is_p = (coeff[N_S:]**2).sum(axis=0) > (coeff[:N_S]**2).sum(axis=0)
    return np.where(~is_p)[0][:2], np.where(is_p)[0][:3]


def make_atom(symbol, spin, functional):
    """Return solve(p_up, p_down) -> total energy, 2p up and 2p down levels."""
    mol = gto.M(atom=symbol + " 0 0 0", basis={symbol: BASIS}, spin=spin,
                verbose=0)
    mf = dft.UKS(mol)
    mf.xc = functional
    mf.chkfile = None
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    mf.small_rho_cutoff = 0
    # 26 directions integrate products of s and p functions exactly
    mf.grids.atom_grid = {symbol: (75, 26)}
    mf.grids.prune = None
    state = {"p": (0.0, 0.0), "dm": None}
    cache = {}

    def occupations(mo_energy=None, mo_coeff=None):
        occ = np.zeros((2, len(mo_energy[0])))
        for s in (0, 1):
            s_index, p_index = lowest_shells(mo_coeff[s])
            occ[s, s_index] = 1.0
            occ[s, p_index] = state["p"][s] / 3.0
        return occ

    mf.get_occ = occupations

    def solve(p_up, p_down):
        key = (round(float(p_up), 9), round(float(p_down), 9))
        if key not in cache:
            state["p"] = key
            energy = mf.kernel(dm0=state["dm"])
            assert mf.converged
            state["dm"] = mf.make_rdm1()
            levels = []
            for s in (0, 1):
                p_index = lowest_shells(mf.mo_coeff[s])[1]
                triple = np.array(mf.mo_energy[s])[p_index]
                assert np.ptp(triple) < 1e-4   # spherical potential
                levels.append(triple.mean() * EV)
            cache[key] = (energy * EV, levels[0], levels[1])
        return cache[key]

    return solve


def one_sided_slope(e0, e1, e2, step):
    """First derivative at point 0, accurate to second order; step may be < 0."""
    return (-3 * e0 + 4 * e1 - e2) / (2 * step)


def coupled_cluster(charge, spin):
    mol = gto.M(atom="F 0 0 0", basis="aug-cc-pvtz", charge=charge,
                spin=spin, verbose=0)
    mf = scf.UHF(mol)
    mf.chkfile = None
    mf.kernel()
    assert mf.converged
    solver = cc.UCCSD(mf, frozen=1)
    solver.kernel()
    assert solver.converged
    return (solver.e_tot + solver.ccsd_t()) * EV


# Reference ionization energy and electron affinity from a wave function method
e_cation, e_atom, e_anion = (coupled_cluster(1, 2), coupled_cluster(0, 1),
                             coupled_cluster(-1, 0))
I_ref, A_ref = e_cation - e_atom, e_atom - e_anion
mean_ref = -(I_ref + A_ref) / 2
print("Reference: F, frozen-core UCCSD(T), aug-cc-pVTZ")
print(f"I = {I_ref:.2f} eV, A = {A_ref:.2f} eV")
print(f"-(I+A)/2 = {mean_ref:.2f} eV")
print(f"(I-A)/2 = {(I_ref - A_ref) / 2:.2f} eV")
print(f"KS basis: {N_S} s, {N_P} p shells, exponent ratio {RATIO}")
print(f"smallest exponents: s {S_MIN:.2f}, p {P_MIN:.2f} bohr^-2")

h = 0.05
nodes, weights = np.polynomial.legendre.leggauss(5)
for name, functional in (("LDA", "lda,pw"), ("PBE", "pbe,pbe")):
    solve = make_atom("F", 1, functional)

    def energy(n):
        return solve(3.0, n - 7.0)[0]

    def level(n):
        return solve(3.0, n - 7.0)[2]

    E8, E9, E10 = energy(8), energy(9), energy(10)
    eps8, eps9, eps10 = level(8), level(9), level(10)
    I, A = E8 - E9, E9 - E10
    mean = -(I + A) / 2

    # slopes from total energies alone, on either side of the integer
    left = one_sided_slope(E9, energy(9 - h), energy(9 - 2 * h), -h)
    right = one_sided_slope(E9, energy(9 + h), energy(9 + 2 * h), h)
    assert abs(left - eps9) < 0.02 and abs(right - eps9) < 0.02

    # mean eigenvalue over both unit intervals against energy differences
    average = 0.5 * sum(w * level(9 + x) for x, w in zip(nodes, weights))
    assert abs(average - mean) < 0.01

    # curvature and the leading odd correction
    curvature = (level(9 + h) - level(9 - h)) / (2 * h)
    assert abs(curvature - (I - A)) < 0.1 * (I - A)
    offset = mean - eps9
    simpson = (eps8 - 2 * eps9 + eps10) / 6
    assert abs(offset - simpson) < 0.15
    assert abs(offset) < 0.2 * (I - A) / 2

    # the true-valued comparison: near the mean, far from -I
    assert abs(eps9 - mean_ref) < 1.0
    assert eps9 + I_ref > 5.0

    # lowest E(N) of the anion in this basis: the level is zero at N = Nc;
    # the energy a detached fractional charge gains by binding itself is left out
    n_escape = brentq(level, 9.5, 10.0, xtol=1e-3) if eps10 > 0 else 10.0
    A_escape = E9 - energy(n_escape)
    assert -1e-6 < A_escape - A < 0.6

    print(f"{name}, F atom")
    print(f"E(8) = {E8:.3f} eV")
    print(f"E(9) = {E9:.3f} eV")
    print(f"E(10) = {E10:.3f} eV")
    print(f"I = {I:.2f} eV, A = {A:.2f} eV")
    print(f"-(I+A)/2 = {mean:.3f} eV")
    print(f"eps(8) = {eps8:.3f} eV")
    print(f"eps(9) = {eps9:.3f} eV")
    print(f"eps(10) = {eps10:.3f} eV")
    print(f"slope of E at 9: left {left:.3f}, right {right:.3f} eV")
    print(f"mean of eps over N = 8..10: {average:.3f} eV")
    print(f"d eps/dN at 9 = {curvature:.2f} eV, I-A = {I - A:.2f} eV")
    print(f"-(I+A)/2 - eps(9) = {offset:.3f} eV")
    print(f"Simpson estimate of it = {simpson:.3f} eV")
    print(f"eps(9) - reference -(I+A)/2 = {eps9 - mean_ref:.2f} eV")
    print(f"eps(9) + reference I = {eps9 + I_ref:.2f} eV")
    print(f"zero of the level at Nc = {n_escape:.3f} electrons")
    print(f"A from E(Nc) = {A_escape:.3f} eV")
    print(f"-(I+A)/2 from E(Nc) = {-(I + A_escape) / 2:.3f} eV")

# Nitrogen: the slope jumps although the potential is continuous
solve = make_atom("N", 3, "lda,pw")
E7, up7, down7 = solve(3.0, 0.0)
left = one_sided_slope(E7, solve(3 - h, 0)[0], solve(3 - 2 * h, 0)[0], -h)
right = one_sided_slope(E7, solve(3, h)[0], solve(3, 2 * h)[0], h)
assert abs(left - up7) < 0.05 and abs(right - down7) < 0.05
assert right - left > 1.0
print("LDA, N atom (counterexample)")
print(f"2p up level = {up7:.2f} eV, left slope = {left:.2f} eV")
print(f"2p down level = {down7:.2f} eV, right slope = {right:.2f} eV")
print(f"jump of the slope = {right - left:.2f} eV")
print(f"step in N for the slopes = {h:.2f} electrons")
print("OK")
```

Output:

```
Reference: F, frozen-core UCCSD(T), aug-cc-pVTZ
I = 17.26 eV, A = 3.31 eV
-(I+A)/2 = -10.29 eV
(I-A)/2 = 6.98 eV
KS basis: 15 s, 9 p shells, exponent ratio 2.4
smallest exponents: s 0.10, p 0.08 bohr^-2
LDA, F atom
E(8) = -2678.847 eV
E(9) = -2696.906 eV
E(10) = -2701.024 eV
I = 18.06 eV, A = 4.12 eV
-(I+A)/2 = -11.089 eV
eps(8) = -26.190 eV
eps(9) = -10.445 eV
eps(10) = 1.417 eV
slope of E at 9: left -10.442, right -10.442 eV
mean of eps over N = 8..10: -11.089 eV
d eps/dN at 9 = 14.08 eV, I-A = 13.94 eV
-(I+A)/2 - eps(9) = -0.644 eV
Simpson estimate of it = -0.647 eV
eps(9) - reference -(I+A)/2 = -0.16 eV
eps(9) + reference I = 6.82 eV
zero of the level at Nc = 9.855 electrons
A from E(Nc) = 4.223 eV
-(I+A)/2 from E(Nc) = -11.141 eV
PBE, F atom
E(8) = -2694.147 eV
E(9) = -2711.992 eV
E(10) = -2715.904 eV
I = 17.84 eV, A = 3.91 eV
-(I+A)/2 = -10.878 eV
eps(8) = -25.973 eV
eps(9) = -10.234 eV
eps(10) = 1.627 eV
slope of E at 9: left -10.231, right -10.231 eV
mean of eps over N = 8..10: -10.878 eV
d eps/dN at 9 = 14.07 eV, I-A = 13.93 eV
-(I+A)/2 - eps(9) = -0.644 eV
Simpson estimate of it = -0.646 eV
eps(9) - reference -(I+A)/2 = 0.05 eV
eps(9) + reference I = 7.03 eV
zero of the level at Nc = 9.835 electrons
A from E(Nc) = 4.049 eV
-(I+A)/2 from E(Nc) = -10.947 eV
LDA, N atom (counterexample)
2p up level = -8.39 eV, left slope = -8.39 eV
2p down level = -4.37 eV, right slope = -4.37 eV
jump of the slope = 4.02 eV
step in N for the slopes = 0.05 electrons
OK
```
